# Quantum capacitance of a GaN channel and its equivalent dielectric thickness

**Question.** The electron gas under the gate of a GaN transistor occupies one spin-degenerate subband with in-plane mass $m=0.2$ electron masses. Even if the gas were an ideally thin sheet, adding electrons would cost kinetic energy, because the lowest states are already full. How large is the capacitance that expresses this cost at zero temperature, how thick a layer of GaN would have the same capacitance, and how do both scale?

**Answer.**

## Counting the states

I use Hartree atomic units, in which $\hbar=e=m_e=4\pi\varepsilon_0=1$. The density $n$ is the number of electrons per area, $\varepsilon$ is the relative permittivity, and energies are electron energies. The subband is taken to be parabolic and isotropic in the plane.

In a periodic square of side $L$, neighbouring wave vectors are $2\pi/L$ apart, so each occupies an area $(2\pi/L)^2$ of wave-vector space. At zero temperature the electrons fill a disc of radius $k_F$, with two spins per wave vector:

$$
nL^2=2\,\frac{\pi k_F^2}{(2\pi/L)^2}
\quad\Rightarrow\quad n=\frac{k_F^2}{2\pi}.
$$

The Fermi energy above the subband edge is $E_F=k_F^2/(2m)$. Substituting $k_F^2=2mE_F$ gives

$$
n=\frac{m}{\pi}E_F,\qquad \frac{dn}{dE_F}=\frac{m}{\pi}.
$$

The density of states is constant because the area of the disc and the energy at its rim both grow as $k_F^2$.

## From density of states to capacitance

Place a gate at distance $d$ from the sheet, with a dielectric between them. By Gauss's law the field there is $4\pi n/\varepsilon$. The field energy per volume is $\varepsilon/(8\pi)$ times the field squared, so the field energy per area is

$$
\frac{\varepsilon}{8\pi}\left(\frac{4\pi n}{\varepsilon}\right)^2 d=\frac{2\pi n^2d}{\varepsilon}.
$$

The number of electrons per area between $k$ and $k+dk$ is $k\,dk/\pi$, which follows from differentiating $k^2/(2\pi)$. The kinetic energy per area is therefore

$$
\int_0^{k_F}\frac{k^2}{2m}\,\frac{k\,dk}{\pi}=\frac{k_F^4}{8\pi m}=\frac{(2\pi n)^2}{8\pi m}=\frac{\pi n^2}{2m}.
$$

A source at voltage $V$, counted from the threshold at which the subband begins to fill, supplies the energy $nV$. In equilibrium the sum of the two energies minus $nV$ is a minimum with respect to $n$:

$$
V=\frac{4\pi d}{\varepsilon}\,n+\frac{\pi}{m}\,n,
\qquad
\frac1C=\frac{dV}{dn}=\frac{4\pi d}{\varepsilon}+\frac{\pi}{m}.
$$

This is the rule for two capacitors in series. The first is the ordinary plate capacitor, and the second is the quantum capacitance

$$
C_q=\frac{m}{\pi}\qquad\left(\text{in SI units } \frac{e^2m}{\pi\hbar^2},\ m\text{ in kg}\right).
$$

For $m=0.2$ this is 0.06366 atomic units. One atomic unit of capacitance per area is 210.26 µF/cm², so

$$
C_q=0.06366\times210.26\ \text{µF/cm}^2=13.4\ \text{µF/cm}^2.
$$

## The equivalent layer of GaN

A dielectric layer of thickness $t_q$ contributes $4\pi t_q/\varepsilon$ to the inverse capacitance. Setting this equal to $\pi/m$ gives

$$
t_q=\frac{\varepsilon}{4m}.
$$

The length $\varepsilon/m$ is the effective Bohr radius of the material, so the equivalent layer is a quarter of it. With $\varepsilon=9.5$,

$$
t_q=\frac{9.5}{4\times0.2}=11.9\ \text{bohr}=0.63\ \text{nm}.
$$

Taking $\varepsilon$ from 8.9 to 10.4 moves $t_q$ from 0.59 to 0.69 nm. The permittivity enters through the conversion to a thickness; $C_q$ itself does not contain it.

## How the effect scales

In this model $C_q$ is proportional to the mass and independent of density. The thickness $t_q$ is proportional to $\varepsilon/m$, so a light mass makes the correction larger. If the barrier has the same permittivity, the fractional loss of gate capacitance is

$$
1-\frac{C}{C_{\rm geo}}=\frac{t_q}{d+t_q},
$$

where $C_{\rm geo}=\varepsilon/(4\pi d)$. For $d\gg t_q$ the loss is close to $t_q/d$. At $d=t_q$ it is one half, and for $d\ll t_q$ the total approaches $C_q$, which is then the ceiling within this model.

Take a barrier of 20 nm. Since capacitance is inversely proportional to thickness at fixed permittivity,

$$
C_{\rm geo}=13.39\times\frac{0.628}{20}=0.42\ \text{µF/cm}^2,
\qquad
\frac{t_q}{d+t_q}=\frac{0.628}{20.628}=3.0\,\%.
$$

Band filling lowers the gate capacitance from 0.421 to 0.408 µF/cm².

## Temperature and the dilute limit

At temperature $T$ the constant density of states is weighted by the Fermi function. With the chemical potential $\mu$ measured from the subband edge,

$$
n=\frac m\pi\int_0^\infty\frac{dE}{e^{(E-\mu)/k_BT}+1}
=\frac{mk_BT}{\pi}\ln\left(1+e^{\mu/k_BT}\right).
$$

Differentiation gives

$$
\frac{dn}{d\mu}=\frac m\pi\,\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}}
=\frac m\pi\left[1-\frac{1}{1+e^{\mu/k_BT}}\right].
$$

The expression for $n$ says that $1+e^{\mu/k_BT}=e^{\pi n/(mk_BT)}$, so

$$
C_q(T)=\frac m\pi\left[1-e^{-\pi n/(mk_BT)}\right].
$$

The combination $\pi n/m$ is the zero-temperature Fermi energy. For $n=5\times10^{12}$ cm⁻² and a density of states of $8.355\times10^{13}$ eV⁻¹ cm⁻² it is 60 meV. At 300 K the capacitance falls to 12.1 µF/cm² and the equivalent thickness rises to 0.70 nm. At 425 K, a plausible temperature for a working channel, they are 10.8 µF/cm² and 0.78 nm. These values count one subband only. In the hard-wall well described below, thermally filled higher subbands change the gate capacitance of the 20 nm barrier by less than 0.1 %, although they raise $C_q(T)$ at 425 K by about 5 %.

When $\pi n/m\ll k_BT$, expanding the exponential to first order gives $C_q\approx n/(k_BT)$. The mass has dropped out and the capacitance is proportional to density. The value $m/\pi$ therefore belongs to a degenerate gas and fails near threshold.

## The subband edge also moves

So far the subband edge was fixed to the potential of a thin sheet. In a real well the electrons are spread over a depth $z$ behind the interface, and a stronger gate field raises the confinement energy. Let $E_0(n)$ be the subband edge, measured from the gate-side potential extrapolated to the interface. The voltage then contains $E_0(n)$ as well, and its derivative acts as another layer in series:

$$
V=\frac{4\pi d}{\varepsilon}n+\frac{\pi}{m}n+E_0(n),
\qquad
t_{\rm well}=\frac{\varepsilon}{4\pi}\frac{dE_0}{dn}.
$$

Here $V$ is counted from a fixed reference, which does not affect the derivative. To find $E_0$, consider electrons at depth $z'$. The field they draw from the gate reaches as far as $z'$ and ends there, so their contribution to the potential energy rises linearly up to $z'$ and is then constant. Averaging over $z'$ and adding a fixed field $F_b$ from the back of the device gives the potential energy

$$
U(z)=F_bz+\frac{4\pi n}{\varepsilon}\langle\min(z,z')\rangle_{z'}.
$$

This is solved together with the Schrödinger equation until the charge profile reproduces itself. The mass 0.2 is also used for motion across the layer. For $F_b=0.5$ MV/cm and a hard wall at the interface, $t_{\rm well}=1.4$ nm, more than twice $t_q$. A wall of finite height 1.8 eV lets the electrons penetrate the barrier and reduces this to 1.0 nm. With the hard wall, filling and edge motion together lower the gate capacitance by 9.2 %, to 0.382 µF/cm². The 3 % found above is thus the band-filling part alone.

The scaling also differs. With a hard wall, $F_b=0$ and one occupied subband, write $z=\ell x$. The kinetic term scales as $1/(m\ell^2)$ and the potential as $4\pi n\ell/\varepsilon$. They keep a fixed ratio if $\ell^3=\varepsilon/(4\pi mn)$. Then $E_0\propto1/(m\ell^2)\propto n^{2/3}$, and its derivative gives $t_{\rm well}\propto n^{-1/3}$. The one-subband premise restricts this law to low density. With $F_b=0$ and $n=5\times10^{12}$ cm⁻² the next level lies only about 30 meV above the first, below the Fermi energy. The spacing grows as $n^{2/3}$ and the Fermi energy as $n$, so a single subband suffices only somewhat below $10^{12}$ cm⁻². The example is not in this limit, because its back field is a sizeable part of the total interface field of 1.45 MV/cm.

## Exchange acts the other way

Electrons of equal spin avoid one another, which lowers the cost of adding charge. In the Hartree–Fock approximation, the exchange energy of an electron at the Fermi circle is an integral over the occupied states of its own spin. The Coulomb interaction at wave-vector transfer $q$ is $2\pi F(q)/(\varepsilon q)$, where $F(q)=\langle e^{-q|z-z'|}\rangle$ accounts for the layer's thickness. Put the origin of $\mathbf q$ on the Fermi circle and measure the angle $\theta$ from the direction of the disc's centre. The disc then extends to $q=2k_F\cos\theta$. The area element $q\,dq\,d\theta$ cancels the $1/q$, leaving

$$
\mu_x=-\frac{1}{2\pi\varepsilon}\int_{-\pi/2}^{\pi/2}d\theta\int_0^{2k_F\cos\theta}F(q)\,dq.
$$

Differentiate the upper limit at fixed layer profile, and use $dk_F/dn=\pi/k_F$, which follows from $k_F^2=2\pi n$:

$$
\frac{d\mu_x}{dn}=-\frac{2}{\varepsilon k_F}\int_0^{\pi/2}\cos\theta\,F(2k_F\cos\theta)\,d\theta.
$$

Multiplying by $\varepsilon/(4\pi)$ turns this into a negative thickness. For a thin sheet $F=1$, the integral is 1, and the reduction is $1/(2\pi k_F)$. With $k_F=0.560$ nm⁻¹ this is 0.28 nm. The calculated hard-wall profile halves it to 0.14 nm, about 22 % of $t_q$. The thin-sheet reduction grows as $n^{-1/2}$ on dilution, so the fixed value of $t_q$ becomes a poorer guide there even at zero temperature. Correlation and any change of the layer profile, whether caused by exchange or by the added density, are left out of this estimate. Letting the profile relax raises the reduction from 0.14 to about 0.16 nm.

## Band curvature

A conduction band flattens away from its minimum. A simple form is $E(1+\alpha E)=(k^2+k_z^2)/(2m)$, where $k_z$ represents the confined motion. At fixed $k_z$, differentiation gives $(1+2\alpha E)\,dE=k\,dk/m$. Since $dn=k\,dk/\pi$, the density of states becomes $m(1+2\alpha E)/\pi$.

The two-band estimate $\alpha=(1-m)^2/E_g$, with a gap $E_g=3.4$ eV, is 0.19 eV⁻¹. With the hard-wall confinement kinetic energy of 87 meV and the Fermi energy of 60 meV, $C_q$ rises by about 5 %.

## Comparison with a real device

The mass, permittivity, barrier thickness and back field are rough typical values for a GaN high-electron-mobility transistor with a back barrier. The density of $5\times10^{12}$ cm⁻² is on the low side: about $10^{13}$ cm⁻² is common in AlGaN/GaN channels without gate bias. The barrier was given the permittivity of GaN, a simplification. The interface field is about half of a rough breakdown field of 3 MV/cm, but this comparison says nothing about the larger fields possible near the drain.

The calculated spacing to the second subband is 161 meV, above the Fermi energy of 60 meV, so one subband is occupied at zero temperature. At 300 K the second adds about 2 % of $m/\pi$ to the filling response, if the spacing is held at its zero-temperature value. A denser gas or a weaker back field can bring the second subband into play, and the one-subband value then no longer applies.

For the two high walls treated here, the largest correction is the motion of the subband edge, which adds 1.0 nm (1.8 eV wall) to 1.4 nm (hard wall) to the 0.6 nm of band filling. The 1.8 eV wall is roughly the conduction-band step from GaN to AlN. An AlGaN barrier has a lower step, which lets the electrons penetrate further and is not covered by this range. For steps of 0.3 to 0.4 eV the same model gives $t_{\rm well}$ of about 0.5 nm or less, depending strongly on the field in the barrier, so band filling is then the larger term. A barrier thickness inferred from gate capacitance by the plate formula would include these layers, less the exchange reduction. Most of the values behind these estimates are in the numerical output below.

## Table of computed values

```
INPUTS (rough typical values)
in-plane mass: 0.20 electron masses
relative permittivity: 9.5
electron density: 5.00 1e12 cm^-2
back field: 0.50 MV/cm
barrier thickness: 20.0 nm
band gap: 3.4 eV
finite wall height: 1.8 eV
MAIN RESULT
density of states: 0.06366 per hartree bohr^2
density of states: 8.355 1e13 eV^-1 cm^-2
atomic unit of capacitance per area: 210.26 uF/cm^2
quantum capacitance: 13.39 uF/cm^2
equivalent thickness: 11.875 bohr
equivalent thickness: 0.628 nm
equivalent thickness at permittivity 8.9: 0.589 nm
equivalent thickness at permittivity 10.4: 0.688 nm
Fermi energy above subband edge: 59.8 meV
Fermi wave number: 0.560 nm^-1
GATE CAPACITANCE
barrier alone: 0.4206 uF/cm^2
with band filling: 0.4078 uF/cm^2
drop from band filling: 3.05 %
with filling and moving edge: 0.3819 uF/cm^2
drop from both: 9.20 %
NEGLECTED EFFECTS
C_q at 300 K: 12.06 uF/cm^2
filling thickness at 300 K: 0.697 nm
C_q at 425 K: 10.77 uF/cm^2
filling thickness at 425 K: 0.781 nm
subband spacing: 161.4 meV
second-subband response at 300 K, share of m/pi: 1.74 %
mean electron distance from interface: 2.04 nm
moving-edge thickness, hard wall: 1.399 nm
moving-edge thickness, finite wall: 1.049 nm
exchange reduction, thin sheet: 0.284 nm
exchange reduction, real layer: 0.141 nm
exchange (real layer) over filling term: 22.4 %
confinement kinetic energy: 87.0 meV
nonparabolicity parameter: 0.188 eV^-1
nonparabolic rise of C_q: 5.4 %
interface field: 1.45 MV/cm
```
